**Linewidth variance from Gaussian focus errors**

For a linewidth $L=L_0+bz^2$ and a Gaussian focus error $z$ with mean $m$ and standard deviation $s$, the variance is $4b^2m^2s^2+2b^2s^4$. Here $L_0$ is the width in focus and $b$ is the focus curvature. The program asserts this law, and the mean $L_0+b(m^2+s^2)$, against integrals over the Gaussian density for three parameter sets, including $m=0$. It also asserts the general moment formula on a skewed distribution. For a dry ArF grating image it compares $b$ from image derivatives with $b$ from a direct sum of complex fields and root finding for the edge. The output gives $b=-8.47\times10^{-4}\ \mathrm{nm^{-1}}$ and a linewidth deviation of 0.81 nm for $m=30$ nm and $s=15$ nm. The full threshold image gives 0.91 nm, which is 12% more than the law. The program asserts that this relative error falls by a factor between 3.3 and 5 when $m$ and $s$ are reduced from half to a quarter of their values.

## Program and output

```python
"""
Result under test: if linewidth L = L0 + b*z**2 and focus z is Gaussian with
mean m and standard deviation s, then Var L = 4 b^2 m^2 s^2 + 2 b^2 s^4.
The coefficient b is obtained from a partially coherent grating image:
b = (d2I/dz2)/(dI/dx) at the in-focus edge of the bright space.
Symbols: I image intensity relative to an open mask, x position across lines,
z focus error, pitch = grating period, threshold = intensity at the resist edge.
All lengths are in nm. Light is polarised along the lines (scalar model).
"""
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq

# ---------- the variance law, tested from the probability density ----------
def gauss_mean(function):
    density = lambda g: np.exp(-g * g / 2) / np.sqrt(2 * np.pi)
    return quad(lambda g: function(g) * density(g), -12, 12,
                points=[0], epsabs=1e-12, epsrel=1e-12, limit=200)[0]

def variance_law(b, m, s):
    return 4 * b**2 * m**2 * s**2 + 2 * b**2 * s**4

for b_t, m_t, s_t in [(0.7, 1.3, 0.4), (-1.1, 0.0, 0.9), (0.5, -0.6, 1.5)]:
    width = lambda g: 2.0 + b_t * (m_t + s_t * g)**2
    mean_t = gauss_mean(width)
    var_t = gauss_mean(lambda g: (width(g) - mean_t)**2)
    assert abs(mean_t - 2.0 - b_t * (m_t**2 + s_t**2)) < 1e-8
    assert abs(var_t / variance_law(b_t, m_t, s_t) - 1) < 1e-8

fourth_moment = gauss_mean(lambda g: g**4)
assert abs(gauss_mean(lambda g: g**2) - 1) < 1e-9
assert abs(fourth_moment - 3) < 1e-8
assert abs(gauss_mean(lambda g: g * (g**2 - 1))) < 1e-9

# General moment formula on a skewed case: z = y - 0.5, y exponential.
exp_mean = lambda f: quad(lambda y: f(y) * np.exp(-y), 0, 60,
                          points=[1, 5, 15], limit=200)[0]
m_e = exp_mean(lambda y: y - 0.5)
mu2, mu3, mu4 = [exp_mean(lambda y, n=n: (y - 0.5 - m_e)**n) for n in (2, 3, 4)]
square_mean = exp_mean(lambda y: (y - 0.5)**2)
direct_var = exp_mean(lambda y: ((y - 0.5)**2 - square_mean)**2)
general_var = 4 * m_e**2 * mu2 + 4 * m_e * mu3 + mu4 - mu2**2
assert abs(direct_var / general_var - 1) < 1e-7

# ---------- worked example: inputs ----------
wavelength, aperture, coherence = 193.0, 0.85, 0.25
pitch, opening, line_focus = 320.0, 160.0, 150.0
focus_mean, focus_dev = 30.0, 15.0
dose_dev, film, film_index = 0.01, 100.0, 1.7
k0, k = 2 * np.pi / wavelength, 2 * np.pi / pitch
order_sine = wavelength / pitch
a0, a1 = opening / pitch, np.sin(np.pi * opening / pitch) / np.pi

# Uniform disk source: Gauss points in squared radius, even angles.
nodes, node_weights = np.polynomial.legendre.leggauss(8)
radius = coherence * aperture * np.sqrt((nodes + 1) / 2)
angle = 2 * np.pi * (np.arange(24) + 0.5) / 24
sx = np.outer(radius, np.cos(angle)).ravel()
sy = np.outer(radius, np.sin(angle)).ravel()
source = np.repeat(node_weights / 2, 24) / 24

def axial(order, index=1.0):
    return k0 * np.sqrt(index**2 - (sx + order * order_sine)**2 - sy**2)

d_plus, d_minus = axial(1) - axial(0), axial(-1) - axial(0)
d_pair = axial(1) - axial(-1)

def harmonics(z, thickness=0.0):
    """A0, A1(z), A2(z); optional average through a film about its middle."""
    z = np.atleast_1d(np.asarray(z, float))[:, None]
    r0, rp, rm = [axial(n, film_index) for n in (0, 1, -1)]
    blur = lambda q: np.sinc(q * thickness / (2 * np.pi))
    A1 = 2 * a0 * a1 * ((np.cos(z * d_plus) * blur(rp - r0)
                         + np.cos(z * d_minus) * blur(rm - r0)) @ source)
    A2 = 2 * a1**2 * ((np.cos(z * d_pair) * blur(rp - rm)) @ source)
    return a0**2 + 2 * a1**2, A1, A2

edge = (pitch - line_focus) / 2
def intensity(x, z, thickness=0.0):
    A0, A1, A2 = harmonics(z, thickness)
    return A0 + A1 * np.cos(k * x) + A2 * np.cos(2 * k * x)

threshold = intensity(edge, 0.0)[0]

def linewidth(z, level=threshold, thickness=0.0):
    A0, A1, A2 = harmonics(z, thickness)
    root = np.sqrt(A1**2 - 8 * A2 * (A0 - A2 - level))
    return pitch - 2 * np.arccos((-A1 + root) / (4 * A2)) / k

# Curvature from derivatives of the image at the in-focus edge.
A1_zz = -2 * a0 * a1 * np.dot(source, d_plus**2 + d_minus**2)
A2_zz = -2 * a1**2 * np.dot(source, d_pair**2)
_, A1_0, A2_0 = [np.ravel(v)[0] for v in harmonics(0.0)]
I_zz = A1_zz * np.cos(k * edge) + A2_zz * np.cos(2 * k * edge)
I_x = -k * (A1_0 * np.sin(k * edge) + 2 * A2_0 * np.sin(2 * k * edge))
b = I_zz / I_x

# Independent image: complex fields of every order admitted by the pupil.
def direct_intensity(x, z):
    field = np.zeros(len(sx), complex)
    for n in range(-3, 4):
        px = sx + n * order_sine
        passed = px**2 + sy**2 <= aperture**2
        kz = k0 * np.sqrt(np.clip(1 - px**2 - sy**2, 0, None))
        amplitude = opening / pitch * np.sinc(n * opening / pitch)
        field += passed * amplitude * np.exp(1j * (n * k * x + kz * z))
    return np.dot(source, np.abs(field)**2)

def direct_width(z):
    x_edge = brentq(lambda x: direct_intensity(x, z) - threshold,
                    0.1 * pitch, 0.35 * pitch, xtol=1e-12)
    return pitch - 2 * x_edge

step = 2.0
b_direct = (direct_width(step) + direct_width(-step)
            - 2 * direct_width(0.0)) / (2 * step**2)
assert abs(direct_width(0.0) - line_focus) < 1e-8
assert abs(direct_width(40.0) - direct_width(-40.0)) < 1e-8
assert abs(direct_width(60.0) - linewidth(60.0)[0]) < 1e-7
# Finite step leaves a relative quartic remainder of order (step/100 nm)^2.
assert abs(b_direct / b - 1) < 3e-3

# ---------- full threshold linewidth averaged over Gaussian focus ----------
g_grid = np.linspace(-5, 5, 2001)  # omitted probability is below 1e-6
g_weight = np.exp(-g_grid**2 / 2)
g_weight /= g_weight.sum()

def full_statistics(scale=1.0):
    widths = linewidth(scale * (focus_mean + focus_dev * g_grid))
    assert np.all(np.isfinite(widths))
    average = np.dot(g_weight, widths)
    return average, np.sqrt(np.dot(g_weight, (widths - average)**2))

slope_var = 4 * b**2 * focus_mean**2 * focus_dev**2
curve_var = 2 * b**2 * focus_dev**4
law_dev = np.sqrt(variance_law(b, focus_mean, focus_dev))
law_mean = line_focus + b * (focus_mean**2 + focus_dev**2)
full_mean, full_dev = full_statistics()

def law_error(scale):
    return full_statistics(scale)[1] / (scale**2 * law_dev) - 1

error_ratio = law_error(0.25) / law_error(0.5)
assert 0.2 < error_ratio < 0.3  # quadratic fall of the relative error

# ---------- other neglected effects ----------
dose_width_dev = abs(linewidth(focus_mean, threshold / (1 + dose_dev))[0]
                     - linewidth(focus_mean, threshold / (1 - dose_dev))[0]) / 2
total_dev = np.hypot(full_dev, dose_width_dev)

half = np.sqrt(3) * focus_dev
flat_mean = lambda f: quad(f, focus_mean - half, focus_mean + half)[0] / (2 * half)
flat_square = flat_mean(lambda z: z**2)
flat_dev = abs(b) * np.sqrt(flat_mean(lambda z: (z**2 - flat_square)**2))
flat_formula = abs(b) * np.sqrt(4 * focus_mean**2 * focus_dev**2
                               + 0.8 * focus_dev**4)
assert abs(flat_dev / flat_formula - 1) < 1e-8

film_threshold = intensity(edge, 0.0, film)[0]
b_film = (linewidth(step, film_threshold, film)[0] - line_focus) / step**2
b_thin = (linewidth(step)[0] - line_focus) / step**2
film_change = b_film / b_thin - 1
centre_limit = brentq(lambda z: intensity(pitch / 2, z)[0] - threshold, 0, 200)
assert centre_limit > focus_mean + 3 * focus_dev

# ---------- printed values ----------
def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())

show("Wavelength", wavelength, "nm")
show("Numerical aperture", aperture)
show("Partial coherence", coherence)
show("Pitch", pitch, "nm")
show("Mask opening", opening, "nm")
show("Line in focus L0", line_focus, "nm")
show("Focus mean m", focus_mean, "nm")
show("Focus deviation s", focus_dev, "nm")
show("Sine of first-order angle", order_sine)
show("Order amplitude a0", a0)
show("Order amplitude a1", a1)
show("Image constant A0", a0**2 + 2 * a1**2)
show("In-focus A1", A1_0)
show("In-focus A2", A2_0)
show("Edge position in focus", edge, "nm")
show("Threshold / open-mask intensity", threshold)
show("I_zz at edge", I_zz, "1/nm^2")
show("I_x at edge", I_x, "1/nm")
show("b from image derivatives", b, "1/nm")
show("b from direct field sum", b_direct, "1/nm")
show("Gaussian fourth moment", fourth_moment)
show("Slope term 4b^2m^2s^2", slope_var, "nm^2")
show("Curvature term 2b^2s^4", curve_var, "nm^2")
show("Curvature/slope term ratio", curve_var / slope_var)
show("Variance from law", law_dev**2, "nm^2")
show("Linewidth deviation from law", law_dev, "nm")
show("Deviation from slope term alone", np.sqrt(slope_var), "nm")
show("Deviation from law if m = 0", np.sqrt(curve_var), "nm")
show("Mean linewidth from law", law_mean, "nm", 6)
show("Mean shift from law", law_mean - line_focus, "nm")
show("Mean linewidth, full image", full_mean, "nm", 6)
show("Linewidth deviation, full image", full_dev, "nm")
show("Full/law deviation minus one", 100 * (full_dev / law_dev - 1), "%", 3)
show("Same error at half m and s", 100 * law_error(0.5), "%", 3)
show("Same error at quarter m and s", 100 * law_error(0.25), "%", 3)
show("Dose deviation", 100 * dose_dev, "%")
show("Linewidth deviation from dose", dose_width_dev, "nm", 3)
show("Focus (full image) and dose combined", total_dev, "nm", 3)
show("Deviation for flat focus distribution", flat_dev, "nm")
show("Resist thickness", film, "nm")
show("Resist index", film_index)
show("Change of b from resist thickness", 100 * film_change, "%", 3)
show("Focus error where line centre clears", centre_limit, "nm")
show("Its distance from m in units of s",
     (centre_limit - focus_mean) / focus_dev, "", 3)
print("tests ok")
```

Output:

```
Wavelength: 193 nm
Numerical aperture: 0.85
Partial coherence: 0.25
Pitch: 320 nm
Mask opening: 160 nm
Line in focus L0: 150 nm
Focus mean m: 30 nm
Focus deviation s: 15 nm
Sine of first-order angle: 0.6031
Order amplitude a0: 0.5
Order amplitude a1: 0.3183
Image constant A0: 0.4526
In-focus A1: 0.6366
In-focus A2: 0.2026
Edge position in focus: 85 nm
Threshold / open-mask intensity: 0.1915
I_zz at edge: 9.22e-06 1/nm^2
I_x at edge: -0.01089 1/nm
b from image derivatives: -0.0008469 1/nm
b from direct field sum: -0.000847 1/nm
Gaussian fourth moment: 3
Slope term 4b^2m^2s^2: 0.581 nm^2
Curvature term 2b^2s^4: 0.07262 nm^2
Curvature/slope term ratio: 0.125
Variance from law: 0.6536 nm^2
Linewidth deviation from law: 0.8084 nm
Deviation from slope term alone: 0.7622 nm
Deviation from law if m = 0: 0.2695 nm
Mean linewidth from law: 149.047 nm
Mean shift from law: -0.9528 nm
Mean linewidth, full image: 148.988 nm
Linewidth deviation, full image: 0.9064 nm
Full/law deviation minus one: 12.1 %
Same error at half m and s: 2.7 %
Same error at quarter m and s: 0.658 %
Dose deviation: 1 %
Linewidth deviation from dose: 0.365 nm
Focus (full image) and dose combined: 0.977 nm
Deviation for flat focus distribution: 0.781 nm
Resist thickness: 100 nm
Resist index: 1.7
Change of b from resist thickness: -0.0417 %
Focus error where line centre clears: 115.8 nm
Its distance from m in units of s: 5.72
tests ok
```
